# Shot noise of a spin-degenerate level under strong charging energy: a numerical check

```python
# Result under test: a spin-degenerate level that can hold only one electron,
# at large bias, has Fano factor F = (a^2 + b^2)/(a + b)^2 with entry rate
# a = 2*gamma_source and exit rate b = gamma_drain; F = 5/9 for equal bare rates.
# gamma_L, gamma_R: bare tunnel rates per spin (1/ns); energies in meV,
# measured from the level; U: charging energy; mu: Fermi energy of a lead.
# F = variance / mean of the number of transferred electrons at long times.
import numpy as np
from scipy.linalg import expm, eigh
from scipy.special import expit
from scipy.constants import e, k, hbar

gamma = 1.0            # 1/ns
temperature = 0.1      # K
bias = 1.0             # mV
charging = 2.0         # meV
orbital_spacing = 1.0  # meV
measuring_frequency = 2.0e6  # Hz
kT = k * temperature / e * 1e3
half = bias / 2
BLOCKED = 1e6          # meV, stands for infinite charging energy


def thermal(x):
    """Lead occupation at energy x below the Fermi energy."""
    return expit(x / kT)


def model(gL, gR, U, muL=half, muR=-half, occupation=thermal, spins=2):
    """Generator, and its parts for electrons going to / coming from lead R."""
    size = 2**spins
    W = np.zeros((size, size))
    to_R, from_R = np.zeros_like(W), np.zeros_like(W)
    for n in range(size):
        for s in range(spins):
            if (n >> s) & 1:
                continue
            m = n | (1 << s)
            energy = U if n else 0.0
            fL, fR = occupation(muL - energy), occupation(muR - energy)
            W[m, n] += gL * fL + gR * fR
            W[n, m] += gL * (1 - fL) + gR * (1 - fR)
            from_R[m, n] += gR * fR
            to_R[n, m] += gR * (1 - fR)
    W -= np.diag(W.sum(axis=0))
    return W, to_R, from_R


def solve_with_sum(W, rhs, total):
    A = np.vstack([W, np.ones(len(W))])
    return np.linalg.lstsq(A, np.append(rhs, total), rcond=None)[0]


def transport(W, to_R, from_R):
    """Particle current, Fano factor and stationary probabilities."""
    p = solve_with_sum(W, np.zeros(len(W)), 1.0)
    J = to_R - from_R
    current = (J @ p).sum()
    x = solve_with_sum(W, J @ p - current * p, 0.0)
    noise = ((to_R + from_R) @ p).sum() - 2 * (J @ x).sum()
    return current, noise / abs(current), p


def fano_formula(a, b):
    return (a * a + b * b) / (a + b)**2


# Escape rates from exact diagonalization of a level coupled to a lead.
# Empty level, full lead: one hole of either spin (2 channels).
# Filled level, empty lead: one electron of the same spin (1 channel).
def escape_rate(channels, levels=500, width=200.0):
    band = np.linspace(-width / 2, width / 2, levels)
    spacing = band[1] - band[0]
    H = np.diag(np.concatenate([[0.0], np.tile(band, channels)]))
    H[0, 1:] = H[1:, 0] = np.sqrt(gamma * spacing / (2 * np.pi))
    energies, vectors = eigh(H)
    weight = vectors[0]**2
    survive = [abs(np.sum(weight * np.exp(-1j * energies * t)))**2
               for t in (0.5, 1.5)]
    return np.log(survive[0] / survive[1])


rate_in, rate_out = escape_rate(2), escape_rate(1)
# tolerance: finite band width shifts the rates by less than one percent
assert abs(rate_in / (2 * gamma) - 1) < 0.02
assert abs(rate_out / gamma - 1) < 0.02

# Fano factor and current of the full rate equation, both bias directions
ratios = (0.5, 1.0, 2.0, 5.0)
table = []
for r in ratios:
    I_f, F_f, _ = transport(*model(gamma, r * gamma, BLOCKED))
    I_b, F_b, _ = transport(*model(gamma, r * gamma, BLOCKED, -half, half))
    assert abs(F_f - fano_formula(2 * gamma, r * gamma)) < 1e-9
    assert abs(F_b - fano_formula(2 * r * gamma, gamma)) < 1e-9
    assert abs(I_f - 2 * r * gamma / (2 + r)) < 1e-9
    assert abs(I_b + 2 * r * gamma / (2 * r + 1)) < 1e-9
    table.append((r, F_f, F_b))
scan = np.linspace(0.5, 5.0, 451)
scan_F = [transport(*model(gamma, r * gamma, BLOCKED))[1] for r in scan]
best_ratio, lowest_F = scan[np.argmin(scan_F)], min(scan_F)
assert abs(best_ratio - 2) < 0.011 and abs(lowest_F - 0.5) < 1e-8

blocked = model(gamma, gamma, BLOCKED)
I_block, F_block, p_block = transport(*blocked)
I_one, F_one, _ = transport(*model(gamma, gamma, 0.0, spins=1))
I_free, F_free, _ = transport(*model(gamma, gamma, 0.0))
# finite charging energy, but the bias is large enough to admit two electrons
I_open, F_open, _ = transport(*model(gamma, gamma, charging, 5.0, -5.0))
assert abs(F_block - 5 / 9) < 1e-9
assert max(abs(F - 0.5) for F in (F_one, F_free, F_open)) < 1e-9
assert abs(I_one - gamma / 2) < 1e-9 and abs(I_free - gamma) < 1e-9

# Spin flips, even unequal ones, leave current and noise unchanged
flip = np.zeros((4, 4))
flip[1, 2], flip[2, 1] = 3.0, 0.7
flip -= np.diag(flip.sum(axis=0))
I_flip, F_flip, _ = transport(blocked[0] + flip, *blocked[1:])
assert abs(F_flip - F_block) < 1e-9 and abs(I_flip - I_block) < 1e-9

# Count-resolved probabilities: growth of mean, variance, and of ln<exp(sN)>
W, to_R, _ = blocked
n_max = 80
L = np.kron(np.eye(n_max + 1), W - to_R) + np.kron(np.eye(n_max + 1, k=-1), to_R)
step = expm(20.0 * L)
state = np.zeros(4 * (n_max + 1))
state[0] = 1.0
counts = np.arange(n_max + 1)
s_test = 0.5
records = []
for _ in range(2):
    state = step @ state
    P = state.reshape(-1, 4).sum(axis=1)
    assert abs(P.sum() - 1) < 1e-9
    mean = P @ counts
    records.append((mean, P @ (counts - mean)**2,
                    np.log(P @ np.exp(s_test * counts))))
growth = (np.array(records[1]) - np.array(records[0])) / 20.0
F_count = growth[1] / growth[0]
a, b = 2 * gamma, gamma
root = (-(a + b) + np.sqrt((a - b)**2 + 4 * a * b * np.exp(s_test))) / 2
assert abs(F_count - F_block) < 1e-7
assert abs(growth[2] - root) < 1e-7

# Waiting time between exits, from the generator without exits
inverse = np.linalg.inv(W - to_R)
start = np.array([1.0, 0, 0, 0])
wait_mean = -(inverse @ start).sum()
wait_var = 2 * (inverse @ inverse @ start).sum() - wait_mean**2
assert abs(wait_mean - (1 / a + 1 / b)) < 1e-9
assert abs(wait_var - (1 / a**2 + 1 / b**2)) < 1e-9
assert abs(wait_var / wait_mean**2 - F_block) < 1e-9

# Rough estimates of neglected effects. Broadened rates give the order of
# magnitude of the shift of F, but not its sign. The next-orbital value counts
# only extra entries; exits through that orbital and interference can make the
# actual shift much larger and of either sign.
width = hbar * (a + b) * 1e9 / e * 1e3


def broadened(x):
    return 0.5 + np.arctan(2 * x / width) / np.pi


F_thermal = transport(*model(gamma, gamma, charging))[1]
F_broad = transport(*model(gamma, gamma, charging, occupation=broadened))[1]
orbital_tail = broadened(half - orbital_spacing)
F_orbital = fano_formula(a * (1 + orbital_tail), b)
F_mismatch = transport(*model(gamma, 1.1 * gamma, BLOCKED))[1]
frequency_ratio = 2 * np.pi * measuring_frequency / ((a + b) * 1e9)
assert abs(F_thermal - F_block) < 1e-9
assert abs(F_broad - F_block) < 0.01 and abs(F_orbital - F_block) < 0.01

pA = e * 1e9 * 1e12
noise_density = 2 * e * (I_block * e * 1e9) * F_block * 1e30
print(f"bare tunnel rate, each barrier: {gamma:.1f} 1/ns")
print(f"temperature: {temperature:.1f} K, kT = {kT:.5f} meV")
print(f"bias: {bias:.1f} mV, level to each Fermi energy: {half:.1f} meV")
print(f"charging energy: {charging:.1f} meV")
print(f"second electron above source Fermi energy: {charging-half:.1f} meV")
print(f"orbital spacing: {orbital_spacing:.1f} meV")
print(f"level width hbar(a+b): {width:.5f} meV")
print(f"escape rate, empty level, diagonalized: {rate_in:.3f} 1/ns")
print(f"escape rate, filled level, diagonalized: {rate_out:.3f} 1/ns")
print(f"probability empty: {p_block[0]:.4f}")
print(f"probability filled: {p_block[1]+p_block[2]:.4f}")
print(f"current, blocked level: {I_block*pA:.1f} pA")
print(f"current, one spin state: {I_one*pA:.1f} pA")
print(f"current, two spins, no charging energy: {I_free*pA:.1f} pA")
print(f"Fano factor, blocked level: {F_block:.6f}")
print(f"Fano factor, one spin state: {F_one:.6f}")
print(f"Fano factor, two spins, no charging energy: {F_free:.6f}")
print(f"Fano factor, bias 10 mV admits two electrons: {F_open:.6f}")
print(f"Fano factor with spin flips: {F_flip:.6f}")
print(f"Fano factor from count distribution: {F_count:.6f}")
print(f"noise density 2eIF, blocked level: {noise_density:.2f} fA^2/Hz")
print(f"mean time between exits: {wait_mean:.4f} ns")
print(f"variance of time between exits: {wait_var:.4f} ns^2")
print(f"growth rate at s = {s_test}: counted {growth[2]:.6f}, root {root:.6f} 1/ns")
for r, F_f, F_b in table:
    print(f"gamma_R/gamma_L = {r:.1f}: F forward {F_f:.4f}, reversed {F_b:.4f}")
print(f"lowest forward F: {lowest_F:.4f} at gamma_R/gamma_L = {best_ratio:.2f}")
print(f"thermal tail exp(-distance/kT): {np.exp(-half/kT):.1e}")
print(f"Lorentzian tail beyond one Fermi energy: {broadened(-half):.2e}")
print(f"shift of F, thermal tails: {abs(F_thermal-F_block):.0e} (rounding level)")
print(f"shift of F, broadened rates (sign not reliable): {F_broad-F_block:+.1e}")
print(f"shift of F, only extra entries via next orbital: {F_orbital-F_block:+.1e}")
print(f"shift of F, drain rate 10 % larger: {F_mismatch-F_block:+.4f}")
print(f"measuring frequency: {measuring_frequency/1e6:.1f} MHz")
print(f"angular frequency/(a+b): {frequency_ratio:.1e}")
print("all tests passed")
```

Output:

```
bare tunnel rate, each barrier: 1.0 1/ns
temperature: 0.1 K, kT = 0.00862 meV
bias: 1.0 mV, level to each Fermi energy: 0.5 meV
charging energy: 2.0 meV
second electron above source Fermi energy: 1.5 meV
orbital spacing: 1.0 meV
level width hbar(a+b): 0.00197 meV
escape rate, empty level, diagonalized: 2.013 1/ns
escape rate, filled level, diagonalized: 1.003 1/ns
probability empty: 0.3333
probability filled: 0.6667
current, blocked level: 106.8 pA
current, one spin state: 80.1 pA
current, two spins, no charging energy: 160.2 pA
Fano factor, blocked level: 0.555556
Fano factor, one spin state: 0.500000
Fano factor, two spins, no charging energy: 0.500000
Fano factor, bias 10 mV admits two electrons: 0.500000
Fano factor with spin flips: 0.555556
Fano factor from count distribution: 0.555556
noise density 2eIF, blocked level: 19.01 fA^2/Hz
mean time between exits: 1.5000 ns
variance of time between exits: 1.2500 ns^2
growth rate at s = 0.5: counted 0.383466, root 0.383466 1/ns
gamma_R/gamma_L = 0.5: F forward 0.6800, reversed 0.5000
gamma_R/gamma_L = 1.0: F forward 0.5556, reversed 0.5556
gamma_R/gamma_L = 2.0: F forward 0.5000, reversed 0.6800
gamma_R/gamma_L = 5.0: F forward 0.5918, reversed 0.8347
lowest forward F: 0.5000 at gamma_R/gamma_L = 2.00
thermal tail exp(-distance/kT): 6.3e-26
Lorentzian tail beyond one Fermi energy: 6.29e-04
shift of F, thermal tails: 0e+00 (rounding level)
shift of F, broadened rates (sign not reliable): +7.1e-04
shift of F, only extra entries via next orbital: +9.3e-05
shift of F, drain rate 10 % larger: -0.0134
measuring frequency: 2.0 MHz
angular frequency/(a+b): 4.2e-03
all tests passed
```
